Why Closely Spaced Identical Coulomb Traps Show Poole Emission at Low Field

**Question.** An electron leaving an isolated Coulomb trap sees its barrier fall as the square root of the field, which is Poole-Frenkel emission. Why does the barrier fall linearly when an identical empty trap stands close by, and why is the coefficient half the trap spacing?

**Answer**

**The mechanism: where the top of the barrier stands**

A small increase in the field lowers a barrier by the extra work the field then does on the electron between the trap and the barrier top. The position of the top therefore decides the law. For an isolated Coulomb trap the top is the point where the applied force balances the attraction of the trap, and it recedes without limit as the field goes to zero. With an identical empty trap at distance a, the attractions of the two traps already balance at the midpoint without any field. A weak field finds the top there and hardly moves it, so the small steps add up to a lowering of force times a/2.

To make this quantitative, use Hartree atomic units. Each trap is neutral when filled and has charge +1 when empty. The filled trap is at x = 0 and its empty neighbour at x = a. Both charges are screened by one permittivity κ. Let F be the magnitude of the force on the electron, directed toward the neighbour. Between the traps the potential energy is

V(x) = U(x) − Fx, U(x) = −1/(κx) − 1/[κ(a − x)].

An isolated trap has its level at −E_i, measured from the band edge far away at zero field. The neighbour lowers this level. If the trap state is compact and spherical, the neighbour's potential averaged over it equals the value at its centre, so the level is

E_t = −E_i − 1/(κa).

The applied potential −Fx averages to zero over the same state. Polarization of the state is neglected, so E_t does not depend on F.

The barrier is B(F) = V(x_m) − E_t, where x_m is the position of the top. Differentiating, and remembering that x_m itself moves with F,

dB/dF = ∂V/∂F + (∂V/∂x)(dx_m/dF) = −x_m(F).

The second term vanishes because V is stationary at its top. The barrier thus falls, per unit force, by the distance from the trap to the top.

For the isolated trap, 1/(κx_m²) = F gives x_m = 1/√(κF). Integrating this distance from zero force gives

lowering = ∫₀^F dF′/√(κF′) = 2√(F/κ).

The square root comes from the top arriving from infinity. The neighbour removes that feature by fixing the starting point at a/2.

**The formula for the pair**

At F = 0 the top is at x = a/2, where each trap contributes −2/(κa). Hence

B(0) = −4/(κa) + E_i + 1/(κa) = E_i − 3/(κa).

The neighbour lowers the top by more than it lowers the level. This reduction is present before any field is applied and must be kept apart from the field lowering.

The factor one half follows from symmetry. Let T(F) be the maximum of U(x) − Fx between the traps. Reversing the force and substituting x = a − y, with U(a − y) = U(y), gives

T(−F) = max[U(x) + Fx] = max[U(y) + Fa − Fy] = T(F) + Fa.

The level is the same in both cases, so

B(F) − B(−F) = −Fa.

The part of B that is odd in F is therefore −Fa/2, with no higher odd powers. The proof uses nothing about U except its mirror symmetry, so further empty traps placed symmetrically about the midpoint leave this term unchanged.

What remains is even in F and comes from the motion of the top. Put x = a/2 − s. Then

1/(a/2 − s) + 1/(a/2 + s) = a/(a²/4 − s²) = 4/a + 16s²/a³ + O(s⁴),

and the potential near the midpoint becomes

V = −4/(κa) − Fa/2 + Fs − 16s²/(κa³).

Setting the derivative with respect to s to zero gives F = 32s/(κa³), or s = κa³F/32. The top moves toward the filled trap. The last two terms of V then add up to

κa³F²/32 − κa³F²/64 = κa³F²/64,

so that

B(F) = E_i − 3/(κa) − Fa/2 + κa³F²/64 + O(F⁴).

The correction is positive because the field now acts over a shorter distance.

**How far the linear law reaches**

The neighbour controls the top as long as the isolated-trap top would lie beyond the midpoint. Equating 1/√(κF) with a/2 gives the crossover

F* = 4/(κa²).

In terms of F*, the quadratic correction divided by the linear term is κa²F/32 = F/(8F*), so the linear law fades gradually.

At F ≫ F* the top lies close to the filled trap. The total lowering relative to the isolated depth is

E_i − B = 1/(κx_m) + Fx_m + {1/[κ(a − x_m)] − 1/(κa)}.

The first two terms give 2√(F/κ) at leading order. The bracket is approximately x_m/(κa²), which is a fraction F*/(8F) of the Poole-Frenkel term. The neighbour's effects on the top and on the level nearly cancel, and Poole-Frenkel lowering returns.

There is also a lower limit, set by temperature. An electron on the neighbour faces the barrier B(−F) = B(F) + Fa for the return jump. If both directions have the same attempt frequency ν and the same probability of finding a filled trap beside an empty one, the net rate is proportional to

ν[exp(−B(F)/kT) − exp(−B(−F)/kT)] = 2ν exp(−B_even/kT) sinh(Fa/2kT),

where B_even is the even part of B. For Fa/2 ≪ kT this is linear in F, and conduction is ohmic. An exponential current, the Poole law, needs roughly

2kT/a < F < F*.

The window is open if a < 2/(κkT). This is the sense in which the traps must be closely spaced. The top between the traps leads into the neighbour's well. If the electron is captured there, a steady current with this law needs the row of traps to continue at a similar spacing. Escape from a lone pair into the band passes over a second top beyond the neighbour, and that top does not fall linearly.

If the field makes an angle θ with the pair, its component along the axis acts as above. Across the axis the midpoint is a minimum: at a small sideways distance y the energy rises by 8y²/(κa³). Minimizing 8y²/(κa³) − Fy sin θ gives y = κa³F sin θ/16 and an energy −κa³F² sin²θ/32. The lowering is then

(Fa/2) cos θ − κa³F² cos²θ/64 + κa³F² sin²θ/32,

where the first omitted terms are of fourth order in F. The linear term is still half the field energy across the separation, now with the projected separation a cos θ. At large angles the range is shorter than along the axis: at 75° the saddle leads into the band instead of the neighbour from about 0.9F*, and for a nearly perpendicular field it disappears near 0.8F*.

**The number: a gate film**

Take traps in an amorphous Al₂O₃ film with rough parameters: electronic permittivity 3, electron mass 0.4 mₑ, depth 0.7 eV, spacing 7 nm and temperature 350 K. In engineering units 1/κ becomes c = e²/(4πε₀κ) = 0.480 eV nm, and a field of 0.15 MV/cm gives a force of 0.015 eV/nm. Then

B(0) = 0.700 − 3 × 0.480/7 = 0.494 eV,

Fa/2 = 0.015 × 7/2 = 0.0525 eV,

a³F²/(64c) = 343 × 0.015²/(64 × 0.480) = 0.0025 eV.

The lowering is 0.0500 eV (1.84 × 10⁻³ hartree), and the barrier is 0.444 eV. Locating the maximum numerically gives the same lowering. The window runs from 2kT/(ea) = 0.086 MV/cm to 0.39 MV/cm, so the chosen field lies inside it. The backward rate is 3% of the forward rate. Across the window the logarithmic slope of the net rate falls from 1.26 to 0.78 times a/(2kT), so the current is only roughly exponential.

The full numerical output below includes a table of barriers against field. Between 0.05 and 0.10 MV/cm the pair's lowering from zero field grows from 17.2 to 33.9 meV, nearly doubling. The isolated trap's lowering grows from 98 to 139 meV, a factor √2. The isolated trap responds more strongly because its top is farther away: at 0.10 MV/cm, lowering = 2Fx_m puts it at 6.9 nm, against 3.3 nm for the pair. The jump into the neighbour nevertheless has the lower barrier, since the neighbour has already removed 206 meV at zero field. Escape beyond the neighbour is another matter: that outer top stands 608 meV above the level at 0.05 MV/cm and 457 meV above it at 0.15 MV/cm. It drops below the inner top at 0.16 MV/cm (393 against 429 meV at 0.20 MV/cm), and above that field the inner top is the highest point on the axis for an electron that passes the neighbour without being captured.

At 1 MV/cm the top has moved in to 2.0 nm, and Fa/2 overstates the lowering, 350 against 262 meV. At 4 MV/cm the total lowering of 889 meV is within 1.5% of the Poole-Frenkel value, but it exceeds the trap depth. No barrier is left there, and the entry describes the potential rather than thermal emission.

The rate need not be tied to the height of the top alone. For overdamped motion it is proportional to 1/∫exp(V/kT)dx across the barrier. At zero field the integrand is symmetric about a/2, so the logarithm of this rate also has initial slope a/(2kT). With the integral taken from 0.05a to 0.95a, the logarithm rises by 1.68 at the example field, against 1.66 from the barrier height.

**What a real film changes**

The most delicate assumption is the common permittivity. The barrier's curvature corresponds to a quantum of 92 meV, close to a rough lattice quantum of 100 meV, so the lattice is neither clearly frozen nor clearly able to follow the electron. Suppose it screens the neighbour's permanent charge, with static permittivity 9, but not the charge newly bared by the departing electron. For unequal strengths s₁ (own trap) and s₂ (neighbour), the zero-field balance s₁/x² = s₂/(a − x)² gives

x_m = a√s₁/(√s₁ + √s₂).

Here the zero-field slope of this barrier becomes 0.63a, about 27% above a/2, falling to 0.56a at the example field, and with the depth held at 0.7 eV the zero-field barrier rises from 0.494 to 0.552 eV. It describes only the path on which the electron crosses before the lattice moves. The path on which the lattice moves first has slope 0.37a, and for identical traps detailed balance, k(F)/k(−F) = exp(Fa/kT), holds the initial slope of the logarithm of the full rate at a/(2kT). At finite field the slope depends on how fast the lattice relaxes. If both charges are statically screened, the half returns, but B(0) rises to 0.631 eV at the same depth and F* falls to 0.13 MV/cm, below the example field. At that F*, Fa/(2kT) is 1.5, which leaves little room for an exponential regime.

Tunnelling from the trap level has exponent 20.5 at the example field, against 14.7 for thermal emission. With the barrier held fixed, the exponents become equal near 251 K. The order depends on the rough mass and on the shallow depth: at 350 K the exponents are about equal for a mass of 0.2 mₑ or a depth of 1.5 eV, and for a mass of 0.25 mₑ the tunnelling exponent is already the smaller at a depth of 1 eV. This compares exponents, not complete rates, because the prefactors and the energy mismatch between traps are left out. Tunnelling near a parabolic top raises the rate by a factor of about 1.5, and by about 1.8 for the actual shape of the barrier. The parabolic factor depends on the curvature at the top, which is even in F by the same mirror symmetry, so it adds no linear term. Both figures assume a continuum of states below the top. With this mass and permittivity the effective Bohr radius is 0.4 nm, and at zero field the two-centre Schrödinger equation has no state between the level and the top: the lowest excited state lies about 28 meV above the top. The classical barrier is therefore an estimate of the activation energy to a few tens of meV.

The film must be thicker than the spacing, and its electrodes add image charges. Between ideal metal electrodes 10 to 15 nm apart, B(0) lies between about 470 and 510 meV and the slope between 0.48a and 0.53a, depending on where the pair sits. Real traps are also not evenly spaced. Increasing a from 7 to 8 nm at zero field raises the barrier by 26 meV, nearly kT, so a measured slope would reflect a distribution of distances rather than one spacing. The empty traps are charged, and the levels are equal only if no other charge is near. One compensating charge −1 at 7 nm from the midpoint offsets the two levels by up to 30 meV with permittivity 9, and by up to 90 meV with permittivity 3. Without compensation, half-empty traps at density 1/a³ change the field across 10 nm of film by about 0.3 MV/cm at permittivity 9, twice the example field. The example field is about 2% of a rough breakdown field of 8 MV/cm, and it is low for a working gate film. At fields near 1 MV/cm, 7 nm is too wide for the linear law. Since F* varies as 1/a², halving the spacing at fixed permittivity would raise F* to about 1.6 MV/cm, but the barrier would drop to 0.29 eV at zero field and 0.13 eV at 1 MV/cm, where the tunnelling exponent, 2.7, is below the thermal one, 4.2. With these parameters the thermal exponent stays the smaller across the window at 6 nm, where F* is 0.53 MV/cm, and the two are nearly equal at 5 nm. At 4 nm and 3.5 nm the tunnelling exponent is the smaller across the window, so such spacings favour tunnelling rather than a thermal Poole regime at higher field.

Computed values

```
INPUTS (rough Al2O3 film values)
electronic, static permittivity: 3.0, 9.0
electron mass: 0.4 m_e; trap depth: 0.7 eV
spacing: 7.0 nm; temperature: 350.0 K
field: 0.15 MV/cm; kT: 30.16 meV
density 1/a^3: 2.92e+18 cm^-3
BARRIER AND WINDOW
Coulomb strength c: 0.4800 eV nm
level shift c/a: 68.57 meV
barrier at zero field: 0.4943 eV
barrier at example field: 0.4443 eV
computed lowering: 50.01 meV
  the same in hartree: 1.838e-03
half field energy Fa/2: 52.50 meV
quadratic correction: 2.51 meV
top position at example field: 3.171 nm
thermal field 2kT/(ea): 0.0862 MV/cm
crossover field F*: 0.3918 MV/cm
top position at F*: 0.3874 a
largest spacing for a window: 31.8 nm
ln rate gain, barrier: 1.6581
ln rate gain, flux integral: 1.6768
backward/forward rate: 0.0308
TABLE: field MV/cm | top nm | drop from F=0 meV | Fa/2 meV |
       total drop from Ei meV | isolated-trap drop meV
 0.05   3.389    17.22    17.50   222.93    97.98
 0.10   3.278    33.89    35.00   239.60   138.56
 0.20   3.067    65.60    70.00   271.31   195.96
 0.40   2.698   123.12   140.00   328.83   277.12
 1.00   2.006   261.71   350.00   467.42   438.17
 4.00   1.077   683.23  1400.00   888.94   876.35
NEGLECTED EFFECTS
thermal exponent B/kT: 14.73
tunnelling exponent from level: 20.54
temperature of equal exponents: 251 K
barrier quantum: 92.4 meV
rough lattice quantum: 100 meV
rate factor, tunnelling near top: 1.532
trap-state polarization: 7.47e-03 meV
slope, mixed screening: 0.6340 a
F* with static screening: 0.1306 MV/cm
  Fa/(2kT) there: 1.516
two further traps: +11.43 meV
spacing +1 nm: +25.71 meV
field / rough breakdown field: 0.0187
```
